# Spin and cyclotron splittings in the Kane model of InSb: verification in Python

```python
"""
Result under test: in the eight-band Kane model with only the momentum
coupling P, the weak-field ratio of spin to cyclotron splitting is
    R = |g| m*/(2 m0) = Delta/(3 Eg + 2 Delta),
which is below 1/2 and tends to 1/2 as Delta becomes infinite.
Eg: gap, Delta: spin-orbit splitting, EP = 2 m0 P^2/hbar^2 (all eV).
Energy zero: conduction edge. Lengths in nm, magnetic field B in tesla.
K = (p + eA)/hbar, with [Kx, Ky] = -i/l^2 and l^2 = hbar/(eB).
Gamma8: valence quartet at -Eg. Gamma7: split-off doublet at -Eg-Delta.
The operator Hamiltonian is diagonalized and compared with the formulas.
"""
import numpy as np
from scipy import constants as const

H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
MU_B = const.physical_constants["Bohr magneton in eV/T"][0]
G_FREE = -const.physical_constants["electron g factor"][0]
K_BOLTZ = const.k / const.e
RYDBERG = const.physical_constants["Rydberg constant times hc in eV"][0]

SIGMA = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
EPS = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    EPS[i, j, k] = 1
    EPS[j, i, k] = -1
# orbital angular momentum of p states in the Cartesian basis
L_SIGMA = sum(np.kron(-1j * EPS[k], SIGMA[k]) for k in range(3))
SO_VALUES, SO_VECTORS = np.linalg.eigh(L_SIGMA)


def length_squared(field):
    return const.hbar / (const.e * field) * 1e18


def oscillator_momenta(field, size, kz=0.0):
    a = np.diag(np.sqrt(np.arange(1, size)), 1).astype(complex)
    ad = a.conj().T
    scale = np.sqrt(2 * length_squared(field))
    return [(a + ad) / scale, 1j * (a - ad) / scale, kz * np.eye(size)]


def hamiltonian(K, gap, delta, ep, valence="both", free=False, field=0.0):
    size = K[0].shape[0]
    keep = {"both": SO_VALUES > -9, "G8": SO_VALUES > 0,
            "G7": SO_VALUES < 0}[valence]
    U = SO_VECTORS[:, keep]
    e_val = -gap - (1 - SO_VALUES[keep]) * delta / 3
    P = np.sqrt(ep * H2M)
    coupling = 1j * P * sum(np.kron(U[2*j:2*j+2], K[j]) for j in range(3))
    cond = np.zeros((2 * size, 2 * size), complex)
    if free:
        cond += H2M * np.kron(np.eye(2), sum(q @ q for q in K))
        cond += 0.5 * G_FREE * MU_B * field * np.kron(SIGMA[2], np.eye(size))
    val = np.kron(np.diag(e_val), np.eye(size))
    return np.block([[cond, coupling], [coupling.conj().T, val]])


def landau_levels(field, gap, delta, ep, valence="both", free=False,
                  size=6, kz=0.0):
    """Conduction energies keyed by (oscillator number, spin sign)."""
    K = oscillator_momenta(field, size, kz)
    w, v = np.linalg.eigh(hamiltonian(K, gap, delta, ep, valence, free, field))
    conduction = w > -gap / 2
    out = {}
    for n in (0, 1):
        for spin, row in ((1, n), (-1, size + n)):
            out[n, spin] = w[np.argmax(abs(v[row])**2 * conduction)]
    return out


def splittings(levels):
    """Signed spin splitting (up minus down), cyclotron splitting."""
    spin = levels[0, 1] - levels[0, -1]
    lower = 1 if spin <= 0 else -1
    return spin, levels[1, lower] - levels[0, lower]


def ratio_of(levels):
    spin, cyclotron = splittings(levels)
    return abs(spin) / cyclotron


def cubic_level(field, gap, delta, ep, n, spin, kz=0.0):
    l2 = length_squared(field)
    p2 = ep * H2M
    k2 = (2 * n + 1) / l2 + kz**2
    poly = np.polymul([1, 0], np.polymul([1, gap], [1, gap + delta]))
    poly = np.polysub(poly, p2 * np.array(
        [k2, k2 * (gap + 2 * delta / 3) - spin * delta / (3 * l2)]))
    return max(np.roots(poly).real)


def mass_inverse(gap, delta, ep):
    return ep / 3 * (2 / gap + 1 / (gap + delta))


def g_coupling(gap, delta, ep):
    return -2 * ep / 3 * (1 / gap - 1 / (gap + delta))


def ratio_formula(gap, delta):
    return delta / (3 * gap + 2 * delta)


# Rough typical low-temperature InSb parameters and example conditions
EG, DELTA, EP, B = 0.235, 0.81, 23.3, 1.0
WEAK = 1e-3
GAP_300, TEMP, MOBILITY, DENSITY = 0.17, 4.2, 1e5, 1e14
PERMITTIVITY, DRESSELHAUS = 17.0, 0.7

# Operator algebra: commutator and the split-off projector
Kx, Ky, _ = oscillator_momenta(B, 8)
comm = (Kx @ Ky - Ky @ Kx)[:7, :7]
assert np.allclose(comm, -1j * np.eye(7) / length_squared(B))
low = SO_VECTORS[:, SO_VALUES < 0]
sigma_column = np.vstack(SIGMA)
assert np.allclose(low @ low.conj().T,
                   sigma_column @ sigma_column.conj().T / 3)

# Zero-field mass from the dispersion in a general direction
direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
k_small = 1e-3
K0 = [np.array([[k_small * d]], complex) for d in direction]
e_k = np.linalg.eigvalsh(hamiltonian(K0, EG, DELTA, EP))[-1]
inv_m_dispersion = e_k / (H2M * k_small**2)
inv_m = mass_inverse(EG, DELTA, EP)
g_p = g_coupling(EG, DELTA, EP)
assert abs(inv_m_dispersion / inv_m - 1) < 3e-4

# Exact Landau equation, including motion along the field
for field in (0.1, 1.0, 10.0):
    for kz in (0.0, 0.03):
        lev = landau_levels(field, EG, DELTA, EP, kz=kz)
        for (n, s), energy in lev.items():
            assert abs(energy - cubic_level(field, EG, DELTA, EP, n, s, kz)) < 1e-10

# Weak-field g and mass; remaining error is the small nonparabolicity
spin_w, cyc_w = splittings(landau_levels(WEAK, EG, DELTA, EP))
g_num = spin_w / (MU_B * WEAK)
inv_m_num = cyc_w / (2 * MU_B * WEAK)
assert abs(g_num / g_p - 1) < 3e-4
assert abs(inv_m_num / inv_m - 1) < 3e-4

# Approach to one half with increasing spin-orbit splitting
scan = []
for delta in (0.0, 0.1, DELTA, 10.0, 1000.0):
    numeric = ratio_of(landau_levels(WEAK, EG, delta, EP))
    formula = ratio_formula(EG, delta)
    assert abs(numeric - formula) < 1e-4
    assert numeric < 0.5
    scan.append((delta, numeric, formula))
assert all(b[1] > a[1] for a, b in zip(scan, scan[1:]))

# Each valence multiplet alone: quartet gives 1/2, doublet gives Dirac's 1
s8, c8 = splittings(landau_levels(WEAK, EG, DELTA, EP, "G8"))
s7, c7 = splittings(landau_levels(WEAK, EG, DELTA, EP, "G7"))
assert abs(s8 / c8 + 0.5) < 1e-4
assert abs(s7 / c7 - 1) < 1e-6
parts = {"G8 m": 2 * EP / (3 * EG), "G8 g": -2 * EP / (3 * EG),
         "G7 m": EP / (3 * (EG + DELTA)), "G7 g": 2 * EP / (3 * (EG + DELTA))}
for name, s, c in (("G8", s8, c8), ("G7", s7, c7)):
    assert abs(c / (2 * MU_B * WEAK) / parts[name + " m"] - 1) < 3e-4
    assert abs(s / (MU_B * WEAK) / parts[name + " g"] - 1) < 3e-4
dirac = landau_levels(B, EG, DELTA, EP, "G7")
assert abs(dirac[0, 1] - dirac[1, -1]) < 1e-12

# Infinite Delta at finite field, and its strong-field model limit
inf_levels = landau_levels(B, EG, DELTA, EP, "G8")
for (n, s), energy in inf_levels.items():
    lam = 2 * EP * H2M / (3 * length_squared(B)) * (2 * n + 1 - s / 2)
    assert abs(energy - (-EG / 2 + np.sqrt(EG**2 / 4 + lam))) < 1e-11
ratio_inf_B = ratio_of(inf_levels)
assert ratio_inf_B > 0.5
strong = ratio_of(landau_levels(1e8, EG, DELTA, EP, "G8"))
strong_formula = (np.sqrt(3) - 1) / (np.sqrt(5) - 1)
assert abs(strong - strong_formula) < 1e-3

# Free-electron terms restored in the conduction band only
inv_m_full, g_full = 1 + inv_m, G_FREE + g_p
spin_f, cyc_f = splittings(landau_levels(WEAK, EG, DELTA, EP, free=True))
assert abs(spin_f / (MU_B * WEAK) / g_full - 1) < 3e-4
assert abs(cyc_f / (2 * MU_B * WEAK) / inv_m_full - 1) < 3e-4
ratio_full = abs(g_full) / (2 * inv_m_full)
assert ratio_full < ratio_formula(EG, DELTA)

# Finite-field example and oscillator cutoff
spin_B, cyc_B = splittings(landau_levels(B, EG, DELTA, EP))
full_B = landau_levels(B, EG, DELTA, EP, free=True)
spin_fB, cyc_fB = splittings(full_B)
large = splittings(landau_levels(B, EG, DELTA, EP, free=True, size=12))
cutoff_shift = max(abs(large[0] - spin_fB), abs(large[1] - cyc_fB))
assert cutoff_shift < 1e-12

# Sizes of neglected effects
remote = [(abs(g_full) + d) / (2 * (inv_m_full - d)) for d in (-1, 1)]
l_B = np.sqrt(length_squared(B))
broadening = 2 * MU_B * inv_m_full / (MOBILITY * 1e-4)
k_fermi = 2 * np.pi**2 * l_B**2 * DENSITY * 1e-21
e_fermi = H2M * inv_m_full * k_fermi**2
donor = RYDBERG / inv_m_full / PERMITTIVITY**2
asymmetry = DRESSELHAUS / l_B**3

print(f"Inputs (rough InSb): Eg = {EG} eV, Delta = {DELTA} eV, EP = {EP} eV")
print(f"Field B = {B} T, magnetic length = {l_B:.2f} nm")
print(f"Weak field used in numerical tests = {WEAK} T")
print("P-only model, weak field:")
print(f"  m0/m* formula = {inv_m:.3f}, Landau levels = {inv_m_num:.3f}")
print(f"  m0/m* from zero-field dispersion = {inv_m_dispersion:.3f}")
print(f"  m*/m0 = {1/inv_m:.5f}")
print(f"  g formula = {g_p:.3f}, Landau levels = {g_num:.3f}")
print(f"  Gamma8 parts: m0/m* {parts['G8 m']:.3f}, g {parts['G8 g']:.3f}")
print(f"  Gamma7 parts: m0/m* {parts['G7 m']:.3f}, g {parts['G7 g']:.3f}")
print("Weak-field ratio: Delta (eV), diagonalization, formula")
for delta, numeric, formula in scan:
    print(f"  {delta:8.2f}  {numeric:.5f}  {formula:.5f}")
print(f"Signed ratio, Gamma8 alone (Delta infinite) = {s8/c8:.5f}")
print(f"Signed ratio, Gamma7 alone (Dirac-like) = {s7/c7:.5f}")
print(f"P-only at {B} T: spin splitting = {abs(spin_B)*1e3:.3f} meV")
print(f"P-only at {B} T: cyclotron splitting = {cyc_B*1e3:.3f} meV")
print(f"P-only at {B} T: ratio = {abs(spin_B)/cyc_B:.4f}")
print(f"Delta infinite at {B} T: ratio = {ratio_inf_B:.4f}")
print(f"Delta infinite, strong-field model limit: ratio = {strong_formula:.4f}")
print("With free-electron terms, weak field:")
print(f"  free-electron g0 = {G_FREE:.4f}")
print(f"  m*/m0 = {1/inv_m_full:.5f}, g = {g_full:.3f}, ratio = {ratio_full:.4f}")
print(f"With free-electron terms in the conduction band only, at {B} T:")
print(f"  spin splitting = {abs(spin_fB)*1e3:.3f} meV")
print(f"  cyclotron splitting = {cyc_fB*1e3:.3f} meV")
print(f"  ratio = {abs(spin_fB)/cyc_fB:.4f}")
print(f"  shift, oscillator cutoff 6 to 12 = {cutoff_shift*1e3:.1e} meV")
print("Neglected effects (rough inputs):")
print(f"  remote terms of assumed size 1 in g and m0/m* (not an error range for InSb): ratio {remote[0]:.4f} to {remote[1]:.4f}")
print(f"  300 K gap {GAP_300} eV: P-only ratio = {ratio_formula(GAP_300, DELTA):.4f}")
print(f"  thermal energy at {TEMP} K = {K_BOLTZ*TEMP*1e3:.3f} meV")
print(f"  thermal energy at 300 K = {K_BOLTZ*300*1e3:.2f} meV")
print(f"  zero-field broadening hbar/tau at {MOBILITY:.0e} cm2/Vs = {broadening*1e3:.3f} meV")
print(f"  T=0 filling of lowest Landau level in field B at {DENSITY:.0e} cm-3 = {e_fermi*1e3:.4f} meV")
print(f"  zero-field donor binding, permittivity {PERMITTIVITY:.0f} = {donor*1e3:.3f} meV")
print(f"  inversion-asymmetry energy scale (not the level shift), {DRESSELHAUS} eV nm^3 / l^3 = {asymmetry*1e3:.4f} meV")
print("PASS")
```

It prints:

```
Inputs (rough InSb): Eg = 0.235 eV, Delta = 0.81 eV, EP = 23.3 eV
Field B = 1.0 T, magnetic length = 25.66 nm
Weak field used in numerical tests = 0.001 T
P-only model, weak field:
  m0/m* formula = 73.532, Landau levels = 73.528
  m0/m* from zero-field dispersion = 73.531
  m*/m0 = 0.01360
  g formula = -51.235, Landau levels = -51.233
  Gamma8 parts: m0/m* 66.099, g -66.099
  Gamma7 parts: m0/m* 7.432, g 14.864
Weak-field ratio: Delta (eV), diagonalization, formula
      0.00  0.00000  0.00000
      0.10  0.11050  0.11050
      0.81  0.34839  0.34839
     10.00  0.48298  0.48298
   1000.00  0.49983  0.49982
Signed ratio, Gamma8 alone (Delta infinite) = -0.50001
Signed ratio, Gamma7 alone (Dirac-like) = 1.00000
P-only at 1.0 T: spin splitting = 2.856 meV
P-only at 1.0 T: cyclotron splitting = 8.097 meV
P-only at 1.0 T: ratio = 0.3528
Delta infinite at 1.0 T: ratio = 0.5074
Delta infinite, strong-field model limit: ratio = 0.5922
With free-electron terms, weak field:
  free-electron g0 = 2.0023
  m*/m0 = 0.01342, g = -49.233, ratio = 0.3303
With free-electron terms in the conduction band only, at 1.0 T:
  spin splitting = 2.741 meV
  cyclotron splitting = 8.205 meV
  ratio = 0.3341
  shift, oscillator cutoff 6 to 12 = 2.6e-13 meV
Neglected effects (rough inputs):
  remote terms of assumed size 1 in g and m0/m* (not an error range for InSb): ratio 0.3193 to 0.3416
  300 K gap 0.17 eV: P-only ratio = 0.3803
  thermal energy at 4.2 K = 0.362 meV
  thermal energy at 300 K = 25.85 meV
  zero-field broadening hbar/tau at 1e+05 cm2/Vs = 0.863 meV
  T=0 filling of lowest Landau level in field B at 1e+14 cm-3 = 0.0048 meV
  zero-field donor binding, permittivity 17 = 0.632 meV
  inversion-asymmetry energy scale (not the level shift), 0.7 eV nm^3 / l^3 = 0.0415 meV
PASS
```
